Dear colleague,

Far from the nucleus, a Hartree--Fock orbital need not decay at the rate set by its own energy. I will show you that in a closed-shell atom the highest orbital fixes one decay constant, that exchange hands this constant on to the inner orbitals, and that the transfer is switched off when every occupied shell is an $s$ shell. Beryllium is such a case, and I finish with numbers for a model of it.

\paragraph{Premises.}
I use atomic units (bohr and hartree) and the nonrelativistic Hamiltonian of $N$ electrons around a fixed point nucleus of charge $Z$. The state is one determinant of closed subshells $a,b,\dots$, with angular momenta $l_a$ and occupations $q_a=2(2l_a+1)$. The spatial orbitals are $\phi_{am}=P_a(r)Y_{l_am}/r$, with real radial functions that are normalized and, for equal $l$, mutually orthogonal. They are canonical: each is an eigenfunction of the Fock operator, with eigenvalue $\varepsilon_a$. Order symbols refer to $r\to\infty$, and $\simeq$ means that the ratio of the two sides tends to 1. I make four further assumptions.

(i) All $\varepsilon_a$ are negative, and one subshell $h$ lies strictly above the others. I write
\begin{equation}
\kappa_a=\sqrt{-2\varepsilon_a},\qquad
\Delta_a=\varepsilon_h-\varepsilon_a=\tfrac12(\kappa_a^2-\kappa_h^2),
\end{equation}
so that $\kappa_a>\kappa_h$ and $\Delta_a>0$ for $a\ne h$.

(ii) Each radial function has a tail of the form
\begin{equation}\label{eq:ansatz}
P_a(r)=A_a\,r^{\beta_a}e^{-\gamma_a r}\,[1+w_a(r)],\qquad A_a\ne0,\quad\gamma_a>0,
\end{equation}
with $w_a=O(r^{-1})$, $w_a'=O(r^{-2})$ and $w_a''=O(r^{-3})$. The decay constants $\gamma_a$ and the powers $\beta_a$ are the unknowns.

(iii) The decay constant of the highest orbital does not exceed the one given by its energy: $\gamma_h\le\kappa_h$.

(iv) The multipole moments in \eqref{eq:direct} below, and the sum of their products in \eqref{eq:indirect}, are not zero.

\paragraph{The radial equations.}
The Fock operator consists of the kinetic energy, the nuclear attraction and the Coulomb potential of the whole electron density, minus the exchange operator
\begin{equation}
(K\phi)(\mathbf r)=\sum_{b,m}\phi_{bm}(\mathbf r)\int\frac{\phi_{bm}^*(\mathbf r')\,\phi(\mathbf r')}{|\mathbf r-\mathbf r'|}\,d^3r'.
\end{equation}
Each spatial orbital is counted once here, because exchange connects equal spins. Let $\omega$ be the angle between $\mathbf r$ and $\mathbf r'$, let $r_<$ and $r_>$ be the smaller and the larger of their lengths, and let $L_k$ be a Legendre polynomial. The multipole expansion and the addition theorem read
\begin{equation}
\frac1{|\mathbf r-\mathbf r'|}=\sum_{k\ge0}\frac{r_<^k}{r_>^{k+1}}L_k(\cos\omega),\qquad
\sum_mY_{lm}(\hat{\mathbf r})Y_{lm}^*(\hat{\mathbf r}')=\frac{2l+1}{4\pi}L_l(\cos\omega).
\end{equation}
By the Funk--Hecke theorem, a kernel $f(\cos\omega)$ integrated against $Y_{lm}(\hat{\mathbf r}')$ returns $Y_{lm}(\hat{\mathbf r})$ multiplied by $2\pi\int_{-1}^1f(x)L_l(x)\,dx$. Multipole $k$ of subshell $b$ therefore acts on subshell $a$ with the weight
\begin{equation}\label{eq:weight}
c^k_{ab}=\frac{2l_b+1}{2}\int_{-1}^1L_{l_a}L_kL_{l_b}\,dx
=(2l_b+1)\begin{pmatrix}l_a&k&l_b\\0&0&0\end{pmatrix}^2,
\end{equation}
where the array is a Wigner $3j$ symbol. The weight is positive if $|l_a-l_b|\le k\le l_a+l_b$ and $l_a+l_b+k$ is even, and zero otherwise. I call the values of $k$ with positive weight allowed.

The orthogonality of the Legendre polynomials gives the special cases that we need. The monopole weight $c^0_{ab}$ is 1 for $l_a=l_b$ and 0 otherwise. If $a$ is an $s$ shell and $l_b=l$, the single allowed value is $k=l$, with $c^l_{ab}=1$ and $c^l_{ba}=1/(2l+1)$.

The density of a closed subshell is spherical, again by the addition theorem, so its Coulomb potential is a pure monopole. With the potentials
\begin{equation}\label{eq:V}
V^k_{ab}(r)=\int_0^\infty\frac{r_<^k}{r_>^{k+1}}\,P_a(r')P_b(r')\,dr'
\end{equation}
the eigenvalue equation of the Fock operator becomes
\begin{equation}\label{eq:radial}
\Big[-\frac12\frac{d^2}{dr^2}+\frac{l_a(l_a+1)}{2r^2}-\frac Zr+\sum_bq_bV^0_{bb}-\varepsilon_a\Big]P_a
=\sum_{b,k}c^k_{ab}V^k_{ab}P_b .
\end{equation}
The right side contains the other orbitals as factors, and through it one orbital can drive the tail of another.

\paragraph{The potentials far from the nucleus.}
In \eqref{eq:V}, extend the integral over $r'<r$ to infinity and subtract what has been added. This splits the potential into a multipole term and a remainder,
\begin{equation}\label{eq:split}
V^k_{ab}=\frac{M^k_{ab}}{r^{k+1}}+R^k_{ab},\qquad
M^k_{ab}=\langle a|r^k|b\rangle=\int_0^\infty P_a\,r^kP_b\,dr,
\end{equation}
\begin{equation}\label{eq:rem}
R^k_{ab}(r)=\int_r^\infty\Big(\frac{r^k}{r'^{\,k+1}}-\frac{r'^{\,k}}{r^{k+1}}\Big)P_a(r')P_b(r')\,dr'.
\end{equation}
To find the size of the remainder, put $r'=r+t$. The bracket is $-(2k+1)t/r^2+O(t^2/r^3)$. By \eqref{eq:ansatz}, the product of orbitals is $P_a(r)P_b(r)e^{-(\gamma_a+\gamma_b)t}$ up to relative corrections of order $1/r$ at fixed $t$. The exponential confines $t$ to a range that does not grow with $r$, and $\int_0^\infty te^{-gt}dt=1/g^2$, so
\begin{equation}\label{eq:remsize}
R^k_{ab}\simeq-\frac{(2k+1)\,P_a(r)P_b(r)}{(\gamma_a+\gamma_b)^2\,r^2}.
\end{equation}
Thus $V^k_{ab}$ has a power-law tail if its moment is not zero, and an exponential tail if the moment vanishes.

\paragraph{The equation for the tails.}
I now sort the terms of \eqref{eq:radial} into three groups. First, since $M^0_{bb}=1$ and $\sum_bq_b=N$, the Coulomb potential of the electrons is $N/r$ plus an exponentially small part.

Second, the exchange term with $b=a$ and $k=0$ supplies $P_a/r$ on the right side, because $c^0_{aa}=M^0_{aa}=1$. The other terms with $b=a$ have $k\ge2$ and are $O(r^{-3})P_a$. The nucleus, the electron density and this self-exchange together leave the potential $-Q/r$, with
\begin{equation}
Q=Z-N+1 .
\end{equation}

Third, there are the exchange terms with $b\ne a$. By \eqref{eq:remsize} their remainders contribute terms of order $P_aP_b^2/r^2$, which are exponentially small relative to $P_a$ however $\gamma_a$ and $\gamma_b$ compare. Their monopole terms are absent: for $l_a\ne l_b$ the weight $c^0_{ab}$ is zero, and for $l_a=l_b$ the moment $M^0_{ab}$ is the overlap of two orthogonal functions. What remains is the source
\begin{equation}\label{eq:source}
S_a(r)=\sum_{b\ne a}\,\sum_{k\ge1}c^k_{ab}\,\frac{M^k_{ab}}{r^{k+1}}\,P_b(r).
\end{equation}

For the kinetic term, differentiate \eqref{eq:ansatz}:
\begin{equation}\label{eq:logder}
\frac{P_a'}{P_a}=-\gamma_a+\frac{\beta_a}{r}+O(r^{-2}),\qquad
\frac{P_a''}{P_a}=\gamma_a^2-\frac{2\gamma_a\beta_a}{r}+O(r^{-2}).
\end{equation}
The centrifugal potential joins the terms of order $r^{-2}$. With $\varepsilon_a=-\kappa_a^2/2$, equation \eqref{eq:radial} takes the form
\begin{equation}\label{eq:balance}
\Big[\frac{\kappa_a^2-\gamma_a^2}{2}+\frac{\gamma_a\beta_a-Q}{r}+O(r^{-2})\Big]P_a=S_a .
\end{equation}
All the tails follow from this balance.

\paragraph{The highest orbital.}
Let $d$ be an orbital with the smallest $\gamma$ and, among those, the largest $\beta$. Then $P_b=O(P_d)$ for every $b$, and because $k\ge1$ in \eqref{eq:source}, $S_d=O(r^{-2})P_d$. After division by $P_d$, the constant term and the $1/r$ term of \eqref{eq:balance} must vanish separately, which gives $\gamma_d=\kappa_d$ and $\beta_d=Q/\kappa_d$.

Now $\kappa_d\ge\kappa_h$ by (i), $\kappa_h\ge\gamma_h$ by (iii), and $\gamma_h\ge\gamma_d=\kappa_d$ by the choice of $d$. These numbers are therefore equal, and (i) forces $d=h$. Hence
\begin{equation}\label{eq:homo}
P_h\simeq A_h\,r^{(Z-N+1)/\kappa_h}\,e^{-\kappa_hr}.
\end{equation}
The argument holds for any admissible choice of $d$, so no other orbital ties with $h$, and $P_a/P_h\to0$ for $a\ne h$. The electron density $\sum_aq_aP_a^2/(4\pi r^2)$ consequently approaches $q_hP_h^2/(4\pi r^2)$ and decays with the constant $2\kappa_h$.

\paragraph{The inner orbitals.}
The source of an inner orbital contains $P_h$ directly, and also indirectly through the other inner orbitals. To see which route dominates, I first bound the indirect ones. Orbitals with $\gamma_a>\kappa_h$ are exponentially small relative to $P_h$ and drop out of a comparison of powers. For the others, define $n_a=\beta_h-\beta_a$, so that $P_a/P_h$ falls as $r^{-n_a}$ and $n_h=0$. If $a\ne h$ and $\gamma_a=\kappa_h$, the bracket in \eqref{eq:balance} tends to $\Delta_a$, and
\begin{equation}\label{eq:driven}
P_a\simeq S_a/\Delta_a .
\end{equation}

The source must then contain a term that falls no faster than $P_a$. So there are an orbital $b$ and an allowed $k\ge1$ with $n_a\ge k+1+n_b$. If $b\ne h$, repeat the argument for $b$. Since $n$ drops by at least 2 at each link and the orbitals are finite in number, the chain ends at $h$. Along a chain of $j$ links each multipole $k_i$ is at least 1, and at least as large as the change of $l$ across its link. Therefore
\begin{equation}\label{eq:chain}
n_a\ge j+\sum_{i=1}^jk_i\ge\max\big(2j,\;j+|l_a-l_h|\big).
\end{equation}
A term of $S_a$ with $b\ne h$ belongs to a chain of at least two links. It is thus $O(r^{-n})P_h$ with $n=\max(4,\,|l_a-l_h|+2)$.

The largest direct term, with $b=h$, has the lowest allowed positive multipole,
\begin{equation}\label{eq:kmin}
k=|l_a-l_h|\quad\text{if }l_a\ne l_h,\qquad k=2\quad\text{if }l_a=l_h>0 .
\end{equation}
It falls as $r^{-(k+1)}P_h$, and in both cases $k+1<n$, so it dominates the source. The bracket in \eqref{eq:balance} is bounded, so $P_a$ cannot decay faster than $S_a$. This requires $\gamma_a=\kappa_h$, and \eqref{eq:driven} gives
\begin{equation}\label{eq:direct}
P_a\simeq c^k_{ah}\,\frac{\langle a|r^k|h\rangle}{\varepsilon_h-\varepsilon_a}\,\frac{P_h(r)}{r^{k+1}} .
\end{equation}
The inner energy $\varepsilon_a$ has left the exponent and appears in the amplitude. Since the weight and the energy difference are positive, the sign of $P_a/P_h$ far out is the sign of the moment. For an $s$ shell below a $p$ shell, $k=1$ and the weight is 1; for a $p$ shell below an $s$ shell, $k=1$ and the weight is $1/3$; for two $p$ shells, $k=2$ and the weight is $2/5$.

One case is not covered by \eqref{eq:kmin}: if $l_a=l_h=0$, no positive $k$ is allowed and there is no direct term. Suppose that some subshell with $l>0$ is occupied, and let $\lambda$ be the smallest such $l$. Every subshell $b$ with $l_b>0$ obeys \eqref{eq:direct} with $k=l_b$ and weight $1/(2l_b+1)$. It enters $S_a$ with weight 1 and a further factor $M^{l_b}_{ab}\,r^{-(l_b+1)}$. The subshells with $l_b=\lambda$ dominate, and the same reasoning as before gives
\begin{equation}\label{eq:indirect}
P_a\simeq\frac{1}{(2\lambda+1)\,\Delta_a}\Big[\sum_{b:\,l_b=\lambda}\frac{M^\lambda_{ab}M^\lambda_{bh}}{\Delta_b}\Big]\frac{P_h(r)}{r^{2\lambda+2}} .
\end{equation}
With an occupied $p$ shell, the inner $s$ orbitals thus fall as $r^{-4}P_h$. Equations \eqref{eq:direct} and \eqref{eq:indirect} together show that one occupied subshell with $l>0$ suffices to give every orbital the decay constant $\kappa_h$.

\paragraph{Atoms with $s$ shells alone.}
If every $l_a$ is zero, no $k\ge1$ is allowed and $S_a=0$ for all $a$. The constant term and the $1/r$ term of \eqref{eq:balance} then vanish for each orbital separately, so that
\begin{equation}\label{eq:sonly}
P_a\simeq A_a\,r^{Q/\kappa_a}\,e^{-\kappa_ar}.
\end{equation}
This step uses neither (iii) nor (iv). Under the four premises, then, the inner orbitals keep their own decay constants if and only if all occupied shells are $s$ shells.

Exchange between different $s$ shells is still present, but orthogonality has reduced $V^0_{ab}$ to its remainder. Moved to the left side of \eqref{eq:radial}, the term from shell $b$ acts on $P_a$ at large $r$ as the potential
\begin{equation}\label{eq:U}
U_{ab}(r)=-\frac{V^0_{ab}P_b}{P_a}\simeq\frac{P_b(r)^2}{(\kappa_a+\kappa_b)^2\,r^2},
\end{equation}
where I have used \eqref{eq:remsize}. It is repulsive and decays exponentially, so it changes neither $\gamma_a$ nor $\beta_a$.

The separate decay constants belong to the canonical orbitals. If you rotate two $s$ orbitals into each other, the determinant is unchanged, but $P_a\cos\theta+P_h\sin\theta$ decays with $\kappa_h$ whenever $\sin\theta\ne0$. As $r\to\infty$, the logarithmic derivative of a canonical orbital obeys the first relation in \eqref{eq:logder}. That relation takes $\gamma_a=\kappa_a$ and $\beta_a=Q/\kappa_a$ for an atom with $s$ shells alone. Otherwise it takes $\gamma_a=\kappa_h$ and $\beta_a=Q/\kappa_h-n_a$, with $n_a=k+1$ or $2\lambda+2$ for an inner orbital.

\paragraph{Numbers for beryllium.}
Take the configuration $1s^22s^2$, with $Z=N=4$ and $Q=1$, and label the shells 1 and 2. To obtain the orbital energies I use a model in which both orbitals lie in the span of two normalized Slater functions,
\begin{equation}
\chi_1=2\zeta_1^{3/2}\,r\,e^{-\zeta_1r},\qquad
\chi_2=\frac{2}{\sqrt3}\,\zeta_2^{5/2}\,r^2e^{-\zeta_2r},
\end{equation}
with the assumed exponents $\zeta_1=3.7$ and $\zeta_2=0.96$ per bohr. All numbers below are those of this model. The overlap of the two functions is
\begin{equation}
\sigma=\frac{8\sqrt3\,\zeta_1^{3/2}\zeta_2^{5/2}}{(\zeta_1+\zeta_2)^4}=0.189,
\end{equation}
and $u_1=\chi_1$, $u_2=(\chi_2-\sigma\chi_1)/\sqrt{1-\sigma^2}$ are orthonormal. The four electrons fill this span, so the Fock operator is fixed without iteration. By \eqref{eq:radial} its matrix is
\begin{equation}
F_{ij}=\int_0^\infty\Big(\frac12u_i'u_j'-\frac Zr\,u_iu_j\Big)dr+\sum_{b=1}^2\big[\,2(ij|bb)-(ib|bj)\,\big].
\end{equation}
Here $(ij|i'j')=\int_0^\infty u_iu_jV^0_{i'j'}\,dr$, with the potential \eqref{eq:V} built from the $u$ functions. The integrals give $F_{11}=-4.7078$, $F_{22}=-0.3085$ and $F_{12}=-0.0601$ hartree. The eigenvalues are
\begin{equation}
\varepsilon_{1,2}=\frac{F_{11}+F_{22}}2\mp\sqrt{\frac{(F_{11}-F_{22})^2}{4}+F_{12}^2},
\end{equation}
that is, $\varepsilon_1=-4.7086$ and $\varepsilon_2=-0.3077$ hartree, so $h$ is the $2s$ shell. With $r$ in bohr, the tails \eqref{eq:sonly} that belong to these energies are
\begin{equation}
P_1\propto r^{0.326}\,e^{-3.07\,r},\qquad
P_2\propto r^{1.27}\,e^{-0.784\,r}.
\end{equation}

The Slater functions have tails fixed by their exponents, so I use them no farther out than an assumed matching radius $r_0=6$ bohr. The upper eigenvector is $P_2=(u_2+\mu u_1)/\sqrt{1+\mu^2}$ with $\mu=F_{12}/(\varepsilon_2-F_{11})$, and it has $P_2(r_0)=0.120$ bohr$^{-1/2}$. Beyond $r_0$ the model orbitals are the leading terms of \eqref{eq:sonly},
\begin{equation}
P_a(r)=P_a(r_0)\,(r/r_0)^{\beta_a}\,e^{-\kappa_a(r-r_0)},\qquad\beta_a=Q/\kappa_a .
\end{equation}
The ratio $P_1/P_2$, relative to its value at $r_0$, is then
\begin{equation}
\eta(r)=(r/r_0)^{\beta_1-\beta_2}\,e^{-(\kappa_1-\kappa_2)(r-r_0)} .
\end{equation}
Inserting the same tails in \eqref{eq:rem}, with $r'=r+t$, gives the exchange potential that acts on the $1s$ orbital,
\begin{equation}\label{eq:Uint}
U_{12}(r)=\frac{P_2(r)^2}{r^2}\int_0^\infty t\,\Big(1+\frac tr\Big)^{\beta_1+\beta_2-1}e^{-(\kappa_1+\kappa_2)t}\,dt ,
\end{equation}
from which the amplitude of $P_1$ has cancelled. The table compares this integral with its limiting form \eqref{eq:U}, both in hartree.

\begin{center}
\begin{tabular}{cccc}
\hline
$r$ (bohr) & $\eta$ & $U_{12}$ from \eqref{eq:Uint} & $U_{12}$ from \eqref{eq:U}\\
\hline
$6$ & $1$ & $2.85 \times 10^{-5}$ & $2.71 \times 10^{-5}$\\
$9$ & $7.19 \times 10^{-4}$ & $3.17 \times 10^{-7}$ & $3.06 \times 10^{-7}$\\
$12$ & $5.78 \times 10^{-7}$ & $3.32 \times 10^{-9}$ & $3.24 \times 10^{-9}$\\
$15$ & $4.94 \times 10^{-10}$ & $3.38 \times 10^{-11}$ & $3.31 \times 10^{-11}$\\
\hline
\end{tabular}
\end{center}

The integral exceeds the limiting form by $5.1$ percent at the first radius and by $2.1$ percent at the last. As a fraction of the Coulomb attraction $Q/r$, the exchange potential falls from $1.7 \times 10^{-4}$ to $5.1 \times 10^{-10}$ over this range. An inherited tail of the form \eqref{eq:indirect} with $\lambda=1$ would multiply $P_1/P_2$ by $(r_0/r)^4=0.0256$ between $6$ and $15$ bohr. In the beryllium model, where no $p$ shell passes the $2s$ tail inward, you find the factor $4.94 \times 10^{-10}$ instead.